# Does stress cancel the driving force in silicon nanowire oxidation?: test program

```python
"""Does stress stop silicon nanowire oxidation by cancelling the free energy?

Result under test, for Si + O2 -> SiO2 with interface pressure P:
  affinity A(P) = A0 - P*dV (linear estimate), zero only at tens of GPa;
  net rate = forward rate * (1 - exp(-A/kT)), so a slowdown at a few GPa
  is kinetic, not from A -> 0. In the main run it comes from the reaction
  coefficient exp(-P*Vk/kT); slower diffusion or a lower O2 solubility under
  pressure can also retard growth, and matters more when Vk is small.
Symbols: A0 affinity per SiO2 at P = 0; V_SI, V_OX volumes per Si and SiO2;
dV = V_OX - V_SI; a core radius; b outer radius; s = |da/dt|;
Vk, Vd activation volumes of reaction and diffusion; tau shear stress.
Inputs are stored in SI units; some integrals and tests work in nm, GPa or h.
Material inputs are rough values.
"""
import numpy as np
import sympy as sp
from scipy.constants import k as KB, e as QE
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq

NM, GPA, HOUR = 1e-9, 1e9, 3600.0
T = 1100.0
KT = KB * T
A0 = 7.0 * QE
V_SI, V_OX = 0.020 * NM**3, 0.045 * NM**3
DV = V_OX - V_SI
GAMMA = V_OX / V_SI
A_START = 15 * NM
LINEAR = 5 * NM / HOUR
PARABOLIC = 2000 * NM**2 / HOUR
S0 = LINEAR / GAMMA
L_DIFF = PARABOLIC / (2 * LINEAR)
VK = 0.015 * NM**3
VD_TRIAL = 0.060 * NM**3
ETA0, SIGMA_C = 1e16, 0.2 * GPA
K_SI, K_OX, K_PRIME, G_OX = 100 * GPA, 40 * GPA, 4.0, 30 * GPA
P_COLLAPSE, COLLAPSE = 11 * GPA, 0.20
SURFACE_ENERGY = 1.0

# ---------- thermodynamic pressure scale and its lower bound ----------
p_linear = A0 / DV
p_bound = A0 / V_OX


def volume(p, v0, bulk):
    return v0 * (1 + K_PRIME * p / bulk) ** (-1 / K_PRIME)


def affinity_compressible(p, collapse):
    def difference(q):
        v_si = volume(q, V_SI, K_SI)
        if q > P_COLLAPSE:
            v_si *= 1 - collapse
        return (volume(q, V_OX, K_OX) - v_si) / NM**3
    low = quad(lambda x: difference(x * GPA), 0, min(p, P_COLLAPSE) / GPA)[0]
    high = 0.0
    if p > P_COLLAPSE:
        high = quad(lambda x: difference(x * GPA), P_COLLAPSE / GPA, p / GPA)[0]
    return A0 - (low + high) * GPA * NM**3


p_compress = brentq(lambda p: affinity_compressible(p, 0.0), GPA, 400 * GPA)
p_collapse = brentq(lambda p: affinity_compressible(p, COLLAPSE), GPA, 400 * GPA)
assert p_compress > p_linear > p_bound
assert p_collapse > p_bound
for p_test in (1 * GPA, 5 * GPA, 20 * GPA):
    assert affinity_compressible(p_test, COLLAPSE) > A0 - p_test * V_OX
small = 0.01 * GPA
slope = (A0 - affinity_compressible(small, 0.0)) / small
assert abs(slope / DV - 1) < 1e-3

# ---------- net rate of a chain of reversible steps ----------
state_energy = np.array([0.0, -0.05, 0.08, -0.12]) * QE


def chain_flux(reactant, product, barriers):
    """Steady flux from rate equations with the two end activities held."""
    forward = np.exp(-(barriers - state_energy[:-1]) / KT)
    backward = np.exp(-(barriers - state_energy[1:]) / KT)
    matrix = np.array([[-(backward[0] + forward[1]), backward[1]],
                       [forward[1], -(backward[1] + forward[2])]])
    source = -np.array([forward[0] * reactant, backward[2] * product])
    middle = np.linalg.solve(matrix, source)
    return forward[0] * reactant - backward[0] * middle[0]


barrier = np.array([0.6, 1.2, 0.7]) * QE
raised = barrier + np.array([0.0, 0.2, 0.0]) * QE
for tops in (barrier, raised):
    ratio = chain_flux(1, 1, tops) / chain_flux(1, 0, tops)
    assert abs(ratio - (1 - np.exp(state_energy[-1] / KT))) < 1e-9
    # The flux is linear in the reactant activity; find where it vanishes.
    f0, f1 = chain_flux(0, 1, tops), chain_flux(1, 1, tops)
    balance = -f0 / (f1 - f0)
    assert abs(balance / np.exp(state_energy[-1] / KT) - 1) < 1e-8
slowing = chain_flux(1, 1, raised) / chain_flux(1, 1, barrier)
# Tolerance allows for the small resistance of the two lower barriers.
assert abs(slowing / np.exp(-0.2 * QE / KT) - 1) < 0.1

# ---------- oxide shell: geometry, flow and stress ----------


def outer_radius(a):
    return np.sqrt(GAMMA * A_START**2 - (GAMMA - 1) * a**2)


def shell(a, s):
    """ln r, shear stress, normal compression and mean pressure in the oxide."""
    x = np.linspace(np.log(a), np.log(max(outer_radius(a), a)), 201)
    shear_rate = 2 * (GAMMA - 1) * a * s * np.exp(-2 * x)
    tau = SIGMA_C * np.arcsinh(ETA0 * shear_rate / SIGMA_C)
    total = cumulative_trapezoid(2 * tau, x, initial=0)
    normal = total[-1] - total
    return x, tau, normal, normal - tau


# Outer radius from moving the shell with the flow, not from area counting.
moved = solve_ivp(lambda u, y: [(GAMMA - 1) * (15 - u) / y[0]], (0, 8), [15.0],
                  rtol=1e-9, atol=1e-10)
assert abs(moved.y[0, -1] * NM / outer_radius(7 * NM) - 1) < 1e-6

# Newtonian stress field: force balance and free outer surface, symbolically.
r, c, eta, bb = sp.symbols("r c eta b", positive=True)
velocity = c / r
mean_p = -2 * eta * c / bb**2
s_rr = -mean_p + 2 * eta * sp.diff(velocity, r)
s_tt = -mean_p + 2 * eta * velocity / r
assert sp.simplify(sp.diff(s_rr, r) + (s_rr - s_tt) / r) == 0
assert sp.simplify(s_rr.subs(r, bb)) == 0
a_t, s_t = 8 * NM, 1e-7 * S0
c_t = (GAMMA - 1) * a_t * s_t
newton = float(-s_rr.subs({r: a_t, c: c_t, eta: ETA0, bb: outer_radius(a_t)}))
assert abs(shell(a_t, s_t)[2][0] / newton - 1) < 1e-3

# ---------- coupled growth law ----------


def growth(a, vk, vd=0.0):
    """Self-consistent core shrinkage rate, including the reverse reaction."""
    def predicted(s):
        x, _, normal, mean = shell(a, s)
        f = np.exp(-normal[0] * vk / KT)
        y = np.exp(mean * vd / KT)
        resistance = a * cumulative_trapezoid(y, x)[-1]
        drive = -np.expm1(-(A0 - normal[0] * DV) / KT)
        return S0 * f * drive / (1 + f * resistance / L_DIFF)
    root = brentq(lambda q: q - np.log(predicted(S0 * np.exp(q)) / S0),
                  -30, 0.7, xtol=1e-11)
    return S0 * np.exp(root)


# Cylindrical diffusion with reversible reaction, solved on a grid.
ra, rb, k_test, c_eq, cells = 1.0, 2.3, 0.8, 0.2, 300
nodes = np.linspace(ra, rb, cells + 1)
faces = 0.5 * (nodes[1:] + nodes[:-1])


def d_test(x):
    return np.exp(-1.5 * (rb - x))


conduct = faces * d_test(faces) / (nodes[1] - nodes[0])
mat = np.zeros((cells + 1, cells + 1))
rhs = np.zeros(cells + 1)
mat[0, 0], mat[0, 1] = conduct[0] + ra * k_test, -conduct[0]
rhs[0] = ra * k_test * c_eq
for j in range(1, cells):
    mat[j, j - 1], mat[j, j + 1] = -conduct[j - 1], -conduct[j]
    mat[j, j] = conduct[j - 1] + conduct[j]
mat[cells, cells], rhs[cells] = 1.0, 1.0
flux_grid = k_test * (np.linalg.solve(mat, rhs)[0] - c_eq)
res_test = ra * quad(lambda x: 1 / (x * d_test(x)), ra, rb)[0]
flux_formula = k_test * (1 - c_eq) / (1 + k_test * res_test)
assert abs(flux_grid / flux_formula - 1) < 1e-4

radii = np.linspace(A_START, 4 * NM, 401)


def history(vk, vd=0.0):
    speed = np.array([growth(a, vk, vd) for a in radii])
    return cumulative_trapezoid(1 / speed, -radii, initial=0)


time_main = history(VK)
time_thermo = history(0.0)
time_diff = history(VK, VD_TRIAL)
assert time_main[-1] > 31 * HOUR and time_diff[-1] > 31 * HOUR


def core(hours, times):
    return np.interp(hours * HOUR, times, radii)


direct = solve_ivp(lambda t, y: [-growth(y[0] * NM, VK) * HOUR / NM],
                   (0, 10), [A_START / NM], rtol=1e-6, atol=1e-7)
assert abs(direct.y[0, -1] * NM / core(10, time_main) - 1) < 1e-3

a30 = core(30, time_main)
s30 = growth(a30, VK)
x30, tau30, normal30, mean30 = shell(a30, s30)
p30 = normal30[0]
left30 = A0 - p30 * DV
b30 = outer_radius(a30)

# Reverse reaction alone leaves the unstressed oxidation time unchanged.
t_free = quad(lambda u: (1 + u * NM * np.log(outer_radius(u * NM) / (u * NM))
                         / L_DIFF) * NM / S0, a30 / NM, A_START / NM)[0]
t_thermo = np.interp(-a30, -radii, time_thermo)
assert abs(t_thermo / t_free - 1) < 1e-3
assert t_free < 10 * HOUR
assert s30 < 0.1 * S0 and left30 > 0.8 * A0
assert shell(a30, 1e-9 * s30)[2][0] < 1e-4 * p30

# Energy dissipated in the flowing shell per SiO2 formed.
flow = (GAMMA - 1) * a30 * s30


def heating(u):
    rate = 2 * flow / (u * NM) ** 2
    return SIGMA_C * np.arcsinh(ETA0 * rate / SIGMA_C) * rate * 2 * np.pi * u


heat = quad(heating, a30 / NM, b30 / NM)[0] * NM**2
work = heat / (2 * np.pi * a30 * s30 / V_SI)
assert abs(work / (p30 * DV) - 1) < 1e-3

elastic = V_OX * (mean30[0]**2 / (2 * K_OX) + tau30[0]**2 / (2 * G_OX))
capillary = SURFACE_ENERGY / a30
assert elastic < 0.05 * A0 and capillary < 0.05 * p_bound


def show(label, value, unit, form=".3f"):
    print(f"{label}: {value:{form}} {unit}")


print("INPUTS (rough)")
show("temperature", T, "K", ".0f")
show("thermal energy kT", KT / QE, "eV", ".4f")
show("affinity A0 per SiO2", A0 / QE, "eV", ".1f")
show("volume per Si", V_SI / NM**3, "nm^3")
show("volume per SiO2", V_OX / NM**3, "nm^3")
show("initial radius", A_START / NM, "nm", ".1f")
show("planar linear constant", LINEAR * HOUR / NM, "nm/h", ".1f")
show("planar parabolic constant", PARABOLIC * HOUR / NM**2, "nm^2/h", ".0f")
show("length D/k", L_DIFF / NM, "nm", ".0f")
show("reaction activation volume", VK / NM**3, "nm^3")
show("low-stress viscosity", ETA0, "Pa s", ".1e")
show("shear-thinning stress", SIGMA_C / GPA, "GPa", ".1f")
print("THERMODYNAMIC SCALE")
show("linear stopping pressure", p_linear / GPA, "GPa", ".1f")
show("lower bound A0/V_SiO2", p_bound / GPA, "GPa", ".1f")
show("with compressibility", p_compress / GPA, "GPa", ".1f")
show("same, Si shrinks 20% at 11 GPa", p_collapse / GPA, "GPa", ".1f")
show("width kT/dV of thermodynamic brake", KT / DV / GPA, "GPa", ".2f")
show("pressure for 100x slower reaction", KT * np.log(100) / VK / GPA, "GPa", ".2f")
for p in (1, 3):
    show(f"{p} GPa: work P dV", p * GPA * DV / QE, "eV")
    show(f"{p} GPa: forward rate factor", np.exp(-p * GPA * VK / KT), "(ratio)")
print("WIRE")
show("initial core shrinkage rate", S0 * HOUR / NM, "nm/h")
for h in (1, 3, 10, 30, 31):
    show(f"core radius at {h} h", core(h, time_main) / NM, "nm")
show("time to 30 h radius if Vk=Vd=0", t_thermo / HOUR, "h", ".2f")
print("STATE AT 30 h")
show("outer radius", b30 / NM, "nm", ".2f")
show("interface normal pressure", p30 / GPA, "GPa", ".2f")
show("interface shear stress", tau30[0] / GPA, "GPa", ".2f")
show("core shrinkage rate", s30 * HOUR / NM, "nm/h", ".4f")
show("rate / initial rate", s30 / S0, "(ratio)", ".4f")
show("viscous work per SiO2", work / QE, "eV")
show("affinity left", left30 / QE, "eV", ".2f")
show("reverse/forward rate", np.exp(-left30 / KT), "(ratio)", ".1e")
show("equilibrium O2 pressure, P=0", np.exp(-A0 / KT), "bar", ".1e")
show("equilibrium O2 pressure, 30 h", np.exp(-left30 / KT), "bar", ".1e")
print("NEGLECTED EFFECTS")
show("trial diffusion activation volume", VD_TRIAL / NM**3, "nm^3")
show("core at 30 h with it, Vk unchanged", core(30, time_diff) / NM, "nm")
show("elastic energy per new SiO2", elastic / QE, "eV")
show("elastic shear strain", tau30[0] / G_OX, "(ratio)")
show("capillary pressure at 1 J/m^2", capillary / GPA, "GPa")
show("outer hoop tension", 2 * tau30[-1] / GPA, "GPa", ".2f")
show("affinity loss at 0.001 bar O2", KT * np.log(1000) / QE, "eV")
print("all tests passed")
```

Output:

```
INPUTS (rough)
temperature: 1100 K
thermal energy kT: 0.0948 eV
affinity A0 per SiO2: 7.0 eV
volume per Si: 0.020 nm^3
volume per SiO2: 0.045 nm^3
initial radius: 15.0 nm
planar linear constant: 5.0 nm/h
planar parabolic constant: 2000 nm^2/h
length D/k: 200 nm
reaction activation volume: 0.015 nm^3
low-stress viscosity: 1.0e+16 Pa s
shear-thinning stress: 0.2 GPa
THERMODYNAMIC SCALE
linear stopping pressure: 44.9 GPa
lower bound A0/V_SiO2: 24.9 GPa
with compressibility: 71.2 GPa
same, Si shrinks 20% at 11 GPa: 59.0 GPa
width kT/dV of thermodynamic brake: 0.61 GPa
pressure for 100x slower reaction: 4.66 GPa
1 GPa: work P dV: 0.156 eV
1 GPa: forward rate factor: 0.372 (ratio)
3 GPa: work P dV: 0.468 eV
3 GPa: forward rate factor: 0.052 (ratio)
WIRE
initial core shrinkage rate: 2.222 nm/h
core radius at 1 h: 13.502 nm
core radius at 3 h: 11.911 nm
core radius at 10 h: 9.186 nm
core radius at 30 h: 5.866 nm
core radius at 31 h: 5.759 nm
time to 30 h radius if Vk=Vd=0: 4.22 h
STATE AT 30 h
outer radius: 21.52 nm
interface normal pressure: 3.05 GPa
interface shear stress: 1.43 GPa
core shrinkage rate: 0.1092 nm/h
rate / initial rate: 0.0491 (ratio)
viscous work per SiO2: 0.476 eV
affinity left: 6.52 eV
reverse/forward rate: 1.3e-30 (ratio)
equilibrium O2 pressure, P=0: 8.5e-33 bar
equilibrium O2 pressure, 30 h: 1.3e-30 bar
NEGLECTED EFFECTS
trial diffusion activation volume: 0.060 nm^3
core at 30 h with it, Vk unchanged: 5.912 nm
elastic energy per new SiO2: 0.019 eV
elastic shear strain: 0.048 (ratio)
capillary pressure at 1 J/m^2: 0.170 GPa
outer hoop tension: 1.83 GPa
affinity loss at 0.001 bar O2: 0.655 eV
all tests passed
```
